# Comment on reading a transfer coefficient from the whole cell voltage: a program that tests the result

```python
"""
Two identical metal/electrolyte interfaces in series, each with transfer
coefficient 1/2, carry j = 2*j0*sinh(V/(4*vt)). A fit against the full cell
voltage V therefore shows an apparent coefficient 1/4.

j   current density (A/cm2)       j0  exchange current density (A/cm2)
V   cell voltage (V)              vt  thermal voltage kT/e (V)
eta overpotential, metal minus electrolyte, relative to equilibrium (V)
alpha  transfer coefficient of the reduction branch
The numerical cell solves current continuity; it never assumes equal halves.
"""
import numpy as np
from scipy.constants import k, e, epsilon_0, hbar, m_e
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, curve_fit

# Round model values, in the rough regime of silver-ion-conducting glass cells
temperature = 300.0          # K
hot_temperature = 358.0      # K
j0 = 1e-3                    # A/cm2
thickness_nm = 50.0
ionic_conductivity = 1e-3    # S/cm
electronic_conductivity = 1e-9  # S/cm
reorganization = 2.0         # eV, assumed curvature of the barriers
compact_layer_nm = 0.5
relative_permittivity = 10.0
ion_density = 1e21           # 1/cm3
hop_nm = 0.3
silver_density = 5.9e22      # atoms/cm3, rough
pulse = 1e-3                 # s
electron_barrier = 1.0       # eV
wafer_cm = 0.05
wafer_conductivity = 1.5     # W/(cm K), rough value for silicon

vt = k * temperature / e
thickness_cm = thickness_nm * 1e-7
resistance = thickness_cm / ionic_conductivity  # ohm cm2


def butler_volmer(alpha, thermal=vt):
    return lambda eta: (np.exp((1 - alpha) * eta / thermal)
                        - np.exp(-alpha * eta / thermal))


def parabolic_rates(eta):
    """Crossing parabolas, normalized to unit exchange rate."""
    lam = reorganization
    rest = lam / 4
    forward = np.exp(-((lam - eta)**2 / (4 * lam) - rest) / vt)
    backward = np.exp(-((lam + eta)**2 / (4 * lam) - rest) / vt)
    return forward - backward


def solve_cell(voltage, law, left=j0, right=j0, series=0.0):
    """Return current and the voltage drops at the left and right interface."""
    def right_eta(eta):
        return eta + series * left * law(eta) - voltage

    def imbalance(eta):
        return left * law(eta) + right * law(right_eta(eta))

    eta = brentq(imbalance, min(0.0, voltage), max(0.0, voltage),
                 xtol=1e-15, rtol=1e-14, maxiter=1000)
    return left * law(eta), eta, -right_eta(eta)


def local_coefficient(voltage, law, **options):
    step = 1e-4
    upper = solve_cell(voltage + step, law, **options)[0]
    lower = solve_cell(voltage - step, law, **options)[0]
    return vt * np.log(upper / lower) / (2 * step)


def tafel_coefficient(x, current):
    return vt * np.polyfit(x, np.log(current), 1)[0]


symmetric = butler_volmer(0.5)

# Equal division, cell law, and local slope
table = []
for voltage in (0.1, 0.2, 0.3, 0.4, 0.5):
    current, drop_left, drop_right = solve_cell(voltage, symmetric)
    assert abs(drop_left - voltage / 2) < 1e-10
    assert np.isclose(current, 2 * j0 * np.sinh(voltage / (4 * vt)), rtol=1e-9)
    assert np.isclose(local_coefficient(voltage, symmetric),
                      0.25 / np.tanh(voltage / (4 * vt)), rtol=1e-5)
    wrong = j0 * symmetric(voltage)
    assert np.isclose(wrong / current, 2 * np.cosh(voltage / (4 * vt)), rtol=1e-9)
    table.append((voltage, drop_left, current, wrong, wrong / current))

# Fits to synthetic data from the numerical cell
window = np.linspace(0.3, 0.5, 21)
solutions = np.array([solve_cell(v, symmetric) for v in window])
fit_cell = tafel_coefficient(window, solutions[:, 0])
fit_interface = tafel_coefficient(solutions[:, 1], solutions[:, 0])
assert abs(fit_cell - 0.25) < 1e-3
assert abs(fit_interface - 0.5) < 2e-3
wide = np.linspace(0.01, 0.5, 50)
wide_current = np.array([solve_cell(v, symmetric)[0] for v in wide])


def log_sinh(v, log_exchange, coefficient):
    return log_exchange + np.log(2 * np.sinh(coefficient * v / vt))


sinh_fit, _ = curve_fit(log_sinh, wide, np.log(wide_current),
                        p0=(np.log(2e-3), 0.4),
                        bounds=([-20, 0.01], [5, 1.0]))
fit_j0, fit_sinh = np.exp(sinh_fit[0]), sinh_fit[1]
assert abs(fit_sinh - 0.25) < 1e-5 and np.isclose(fit_j0, j0, rtol=1e-4)

# A single complete Butler-Volmer law with coefficient 1/4 fails two checks
tiny = 1e-5
low_resistance = tiny / solve_cell(tiny, symmetric)[0]
assert np.isclose(low_resistance, 2 * vt / j0, rtol=1e-5)
single = butler_volmer(0.75)   # forward exponent 0.25, reverse exponent 0.75
single_resistance = tiny / (j0 * single(tiny))
assert np.isclose(single_resistance, vt / j0, rtol=1e-3)
single_polarity = -single(-0.5) / single(0.5)
assert np.isclose(single_polarity, np.exp(0.5 / (2 * vt)), rtol=1e-9)
cell_polarity = -solve_cell(-0.5, symmetric)[0] / solve_cell(0.5, symmetric)[0]
assert np.isclose(cell_polarity, 1, rtol=1e-9)

# Identical interfaces whose own coefficient is not 1/2
for alpha in (0.3, 0.5, 0.7):
    law = butler_volmer(alpha)
    current, drop_left, _ = solve_cell(1.0, law)
    assert abs(drop_left - alpha) < 1e-3
    assert abs(local_coefficient(1.0, law) - alpha * (1 - alpha)) < 1e-3
    reverse = solve_cell(-1.0, law)[0]
    assert np.isclose(-reverse, current, rtol=1e-8)
    small_current, small_drop, _ = solve_cell(tiny, law)
    assert abs(small_drop / tiny - 0.5) < 1e-3
    assert np.isclose(tiny / small_current, 2 * vt / j0, rtol=1e-3)
skew = butler_volmer(0.3)
skew_share = solve_cell(1.0, skew)[1]
skew_apparent = local_coefficient(1.0, skew)

# A small interface opposite a large one
area_ratio = 1e4
crossover = 2 * vt * np.log(area_ratio)
area_rows = []
for voltage in (0.3, crossover, 0.9):
    F = voltage / (2 * vt)
    i1, i2 = j0, j0 * area_ratio
    denominator = i1**2 + i2**2 + 2 * i1 * i2 * np.cosh(F)
    formula = 2 * i1 * i2 * np.sinh(F) / np.sqrt(denominator)
    current, small_side, _ = solve_cell(voltage, symmetric, right=i2)
    assert np.isclose(current, formula, rtol=1e-8)
    numeric = local_coefficient(voltage, symmetric, right=i2)
    slope = 0.5 * (1 / np.tanh(F) - i1 * i2 * np.sinh(F) / denominator)
    assert np.isclose(numeric, slope, rtol=1e-5)
    area_rows.append((voltage, small_side / voltage, numeric))
assert abs(area_rows[1][2] - 0.375) < 1e-3

# Ohmic drop, electronic leakage, and curved barriers
j_max = solve_cell(0.5, symmetric, series=resistance)[0]
ohmic_drop = j_max * resistance
ohmic_formula = 1 / (4 * np.tanh((0.5 - ohmic_drop) / (4 * vt)) + ohmic_drop / vt)
assert np.isclose(local_coefficient(0.5, symmetric, series=resistance),
                  ohmic_formula, rtol=1e-5)
ohmic_data = np.array([solve_cell(v, symmetric, series=resistance)[0]
                       for v in window])
fit_ohmic = tafel_coefficient(window, ohmic_data)
leakage = electronic_conductivity * window / thickness_cm
fit_leakage = tafel_coefficient(window, solutions[:, 0] + leakage)
leak_share = leakage[0] / solutions[0, 0]
curved_data = np.array([solve_cell(v, parabolic_rates)[0] for v in window])
fit_curved = tafel_coefficient(window, curved_data)
curved_local = local_coefficient(0.4, parabolic_rates)
assert np.isclose(curved_local, 0.25 * (1 / np.tanh(0.4 / (4 * vt))
                  - 0.4 / (2 * reorganization)), rtol=1e-5)
assert abs(fit_curved - fit_cell) > abs(fit_ohmic - fit_cell)
assert abs(fit_curved - fit_cell) > abs(fit_leakage - fit_cell)

# Tafel slopes at room and hot temperature, from the numerical cell
tafel_slopes = []
for T in (temperature, hot_temperature):
    thermal = k * T / e
    law = butler_volmer(0.5, thermal)
    currents = [solve_cell(v, law)[0] for v in window]
    slope_mv = 1000 / np.polyfit(window, np.log10(currents), 1)[0]
    assert np.isclose(slope_mv, 4000 * np.log(10) * thermal, rtol=1e-2)
    tafel_slopes.append(slope_mv)

# Charging of the two double layers through the electrolyte
capacitance = epsilon_0 * relative_permittivity / (compact_layer_nm * 1e-9) * 1e-4
charging_time = resistance * capacitance / 2


def charging(scaled_time, drops):
    total = (0.5 - drops[0] - drops[1]) / resistance
    reaction_left = j0 * symmetric(drops[0])
    reaction_right = -j0 * symmetric(-drops[1])
    rates = np.array([total - reaction_left, total - reaction_right])
    return rates * charging_time / capacitance


transient = solve_ivp(charging, (0, 1), (0, 0), rtol=1e-8, atol=1e-11)
assert transient.success
assert np.isclose(transient.y[0, -1], 0.25 * (1 - np.exp(-1)), rtol=1e-2)

# Other neglected effects at the upper end of the window
bulk_field = j_max / ionic_conductivity      # V/cm
average_field = 0.5 / thickness_cm           # V/cm
compact_field = 0.25 / (compact_layer_nm * 1e-7)
hop_argument = hop_nm * 1e-7 * bulk_field / (2 * vt)
debye_nm = 1e9 * np.sqrt(epsilon_0 * relative_permittivity * vt
                         / (e * ion_density * 1e6))
wkb, _ = quad(lambda s: np.sqrt(2 * m_e * e * (electron_barrier - 0.5 * s))
              / hbar, 0, 1)
log_tunnel = -2 * wkb * thickness_nm * 1e-9 / np.log(10)
plated_nm = j_max * pulse / (e * silver_density) * 1e7
heating = j_max * 0.5 * wafer_cm / wafer_conductivity
assert hop_argument < 0.01 and heating < 0.1 and charging_time < pulse / 100

print(f"Temperature: {temperature:.0f} K; thermal voltage: {vt:.5f} V")
print(f"Exchange current density: {j0:.4f} A/cm2")
print(f"Film thickness: {thickness_nm:.0f} nm")
print(f"Ionic conductivity: {ionic_conductivity:.4f} S/cm")
print(f"Electronic conductivity: {electronic_conductivity:.1e} S/cm")
print("V (V) | one drop (V) | cell j | wrong j (A/cm2) | wrong/cell")
for row in table:
    print(f"{row[0]:.1f} | {row[1]:.3f} | {row[2]:.5f} | {row[3]:.5f} | {row[4]:.2f}")
print(f"Fit window: {window[0]:.2f} to {window[-1]:.2f} V")
print(f"Tafel coefficient against cell voltage: {fit_cell:.4f}")
print(f"Tafel coefficient against one overpotential: {fit_interface:.4f}")
print(f"Free sinh fit, coefficient: {fit_sinh:.4f}")
print(f"Free sinh fit, exchange current: {fit_j0:.5f} A/cm2")
print(f"Low-bias resistance, cell: {low_resistance:.2f} ohm cm2")
print(f"Low-bias resistance, single law: {single_resistance:.2f} ohm cm2")
print(f"Reverse/forward current at 0.5 V, cell: {cell_polarity:.4f}")
print(f"Reverse/forward at 0.5 V, single law: {single_polarity:.0f}")
print(f"Own alpha 0.3 at 1 V: left share {skew_share:.4f}")
print(f"Own alpha 0.3 at 1 V: apparent coefficient {skew_apparent:.4f}")
print(f"Area ratio in unequal cell: {area_ratio:.0f}")
print("Unequal cell: V (V) | small-side share | apparent coefficient")
for row in area_rows:
    print(f"{row[0]:.3f} | {row[1]:.4f} | {row[2]:.4f}")
print(f"Tafel slope at 300 K: {tafel_slopes[0]:.1f} mV/decade")
print(f"Tafel slope at 358 K: {tafel_slopes[1]:.1f} mV/decade")
print(f"Bulk resistance: {resistance:.4f} ohm cm2")
print(f"Ohmic drop at 0.5 V: {ohmic_drop * 1000:.3f} mV")
print(f"Fitted coefficient with ohmic drop: {fit_ohmic:.4f}")
print(f"Leakage/ionic current at 0.3 V: {100 * leak_share:.3f} %")
print(f"Fitted coefficient with leakage: {fit_leakage:.4f}")
print(f"Assumed reorganization energy: {reorganization:.1f} eV")
print(f"Fitted coefficient with curved barriers: {fit_curved:.4f}")
print(f"Local coefficient, curved barriers, 0.4 V: {curved_local:.4f}")
print(f"Average field at 0.5 V: {average_field / 1e6:.3f} MV/cm")
print(f"Ohmic bulk field at 0.5 V: {bulk_field / 1e6:.2e} MV/cm")
print(f"Compact layer: {compact_layer_nm:.1f} nm, {compact_field / 1e6:.1f} MV/cm")
print(f"Ion-hopping field argument, 0.3 nm hop: {hop_argument:.2e}")
print(f"Formal Debye length: {debye_nm:.3f} nm")
print(f"log10 tunnelling factor, 1 eV barrier: {log_tunnel:.0f}")
print(f"Double-layer capacitance: {capacitance * 1e6:.1f} uF/cm2")
print(f"Double-layer charging time: {charging_time * 1e9:.1f} ns")
print(f"Silver plated in a {pulse * 1000:.0f} ms pulse at 0.5 V: {plated_nm:.3f} nm")
print(f"Heating across 0.5 mm silicon at 0.5 V: {heating * 1000:.2f} mK")
print("verified")
```

Printed output:

```
Temperature: 300 K; thermal voltage: 0.02585 V
Exchange current density: 0.0010 A/cm2
Film thickness: 50 nm
Ionic conductivity: 0.0010 S/cm
Electronic conductivity: 1.0e-09 S/cm
V (V) | one drop (V) | cell j | wrong j (A/cm2) | wrong/cell
0.1 | 0.050 | 0.00225 | 0.00677 | 3.01
0.2 | 0.100 | 0.00677 | 0.04783 | 7.06
0.3 | 0.150 | 0.01814 | 0.33104 | 18.25
0.4 | 0.200 | 0.04783 | 2.29009 | 47.88
0.5 | 0.250 | 0.12586 | 15.84219 | 125.87
Fit window: 0.30 to 0.50 V
Tafel coefficient against cell voltage: 0.2503
Tafel coefficient against one overpotential: 0.5006
Free sinh fit, coefficient: 0.2500
Free sinh fit, exchange current: 0.00100 A/cm2
Low-bias resistance, cell: 51.70 ohm cm2
Low-bias resistance, single law: 25.85 ohm cm2
Reverse/forward current at 0.5 V, cell: 1.0000
Reverse/forward at 0.5 V, single law: 15842
Own alpha 0.3 at 1 V: left share 0.3000
Own alpha 0.3 at 1 V: apparent coefficient 0.2100
Area ratio in unequal cell: 10000
Unequal cell: V (V) | small-side share | apparent coefficient
0.300 | 0.9972 | 0.4920
0.476 | 0.9624 | 0.3750
0.900 | 0.7646 | 0.2501
Tafel slope at 300 K: 237.8 mV/decade
Tafel slope at 358 K: 283.0 mV/decade
Bulk resistance: 0.0050 ohm cm2
Ohmic drop at 0.5 V: 0.625 mV
Fitted coefficient with ohmic drop: 0.2497
Leakage/ionic current at 0.3 V: 0.331 %
Fitted coefficient with leakage: 0.2500
Assumed reorganization energy: 2.0 eV
Fitted coefficient with curved barriers: 0.2253
Local coefficient, curved barriers, 0.4 V: 0.2252
Average field at 0.5 V: 0.100 MV/cm
Ohmic bulk field at 0.5 V: 1.25e-04 MV/cm
Compact layer: 0.5 nm, 5.0 MV/cm
Ion-hopping field argument, 0.3 nm hop: 7.26e-05
Formal Debye length: 0.120 nm
log10 tunnelling factor, 1 eV barrier: -192
Double-layer capacitance: 17.7 uF/cm2
Double-layer charging time: 44.3 ns
Silver plated in a 1 ms pulse at 0.5 V: 0.132 nm
Heating across 0.5 mm silicon at 0.5 V: 2.08 mK
verified
```
